# Why WSe2 has two bright negative trions and MoSe2 one

**Q:** My lightly electron-doped WSe$_2$ monolayer shows two negative-trion lines, roughly 0.006 eV apart. MoSe$_2$ shows one. Both have the same lattice type and the same valleys. What differs?

**A:** The order of the two spin-split conduction bands. I use atomic units in the algebra and eV and nm for numbers.

Put the hole at valley K, where the missing valence electron has spin up. Light polarized in the plane conserves spin and, because the photon momentum is negligible, also valley. The trion is therefore bright if one of its electrons is K↑. The other electron, the spectator, can be K↓, K′↑ or K′↓.

Time reversal makes K↑ degenerate with K′↓, and K↓ with K′↑. In MoSe$_2$ the pair K↑, K′↓ forms the lower conduction band; in WSe$_2$ it forms the upper one. At low temperature and doping, the resident electron that becomes the spectator comes from the lower band:

- WSe$_2$: the spectator is K↓ or K′↑. This gives an intravalley singlet $S=\{K\!\uparrow,K\!\downarrow\}$ and an intervalley triplet $T=\{K\!\uparrow,K'\!\uparrow\}$.
- MoSe$_2$: the spectator is K′↓, giving the intervalley singlet $\{K\!\uparrow,K'\!\downarrow\}$. The other lower-band state is K↑ itself, already taken by the first electron.

A hole at K′ gives the time-reversed copies at the same energies.

**Q:** Could two K↑ electrons not still share the trion, with different orbital motion?

**A:** Pauli's principle allows it if the envelope changes sign when the electrons are exchanged. I looked for the lowest such state with one unit of angular momentum, using masses of 0.6 for all three carriers. It came out 0.0008 eV above the exciton, whereas the singlet is bound by 0.016 eV. The 0.0008 eV is not a property of the trion: it is essentially the kinetic energy of an electron spread over the widest basis function, 15 nm, and would fall towards zero in a wider basis. A variational energy is an upper bound, so this does not prove that no bound state exists, but none was found.

**Q:** How safe is the assumption that the upper band is empty?

**A:** Each spin-split band has one spin state in each of two valleys. A parabolic band has $m/2\pi$ states per area and energy for each, hence $m/\pi$ in total. Integrating the Fermi function from the band edge $E_i$ gives

$$n_i=\frac{m_i}{\pi}\int_{E_i}^{\infty}\frac{dE}{e^{(E-\mu)/k_BT}+1}=\frac{m_i k_BT}{\pi}\ln\!\left[1+e^{(\mu-E_i)/k_BT}\right].$$

At 10 K and $5\times10^{11}$ cm$^{-2}$, with band splittings of 0.03 eV (W) and 0.02 eV (Mo), the upper-band fractions are $5\times10^{-15}$ and $3\times10^{-10}$. At zero temperature $E_F=\pi n/m$, which is 0.0030 eV for the W case. Since $E_F\propto n$, it reaches 0.03 eV near $5\times10^{12}$ cm$^{-2}$, where further spectators become available. This limit is proportional to the band splitting, which is only roughly known: a splitting of 0.014 eV would lower it to $2.3\times10^{12}$ cm$^{-2}$.

This is an equilibrium count of resident electrons. Emission strengths also depend on how trions form and relax, which I do not calculate.

**Q:** In WSe$_2$, should the band splitting not separate the two lines?

**A:** No. A trion at rest leaves its spectator at rest, so

$$E_{\rm photon}=E_{\rm trion}-\varepsilon_{\rm spectator}.$$

The spectator's band energy occurs in both terms and cancels. Moreover, S and T each contain one upper-band and one lower-band electron, with the same pair of masses. If the bands are parabolic and isotropic, and the Coulomb force conserves spin and valley and depends only on distance, they obey the same three-body equation. I neglect the threefold warping of the real bands, which is opposite in the two valleys. Within this model something else must distinguish the spin-valley labels, and exchange does.

**Q:** Which exchange terms act in each trion?

**A:** Describe each state by a determinant of occupied electron states. For orbitals $i,j$, the pair energy is

$$V(ij)=\langle ij|v|ij\rangle-\langle ij|v|ji\rangle ,$$

direct minus exchange. Let $v$ be the valence state to be emptied, $R$ all other filled states, and $c_1,c_2$ the added electrons. Subtract the energies of the separate quasiparticles:

$$E_{\rm int}=E[R,c_1,c_2]-E[R,v,c_1]-E[R,v,c_2]-E[R]+2E[R,v].$$

One-body energies cancel. So do pairs within $R$, with coefficient $1-1-1-1+2=0$, and pairs $Rv$, with $-1-1+2=0$. Each $Rc_i$ occurs once with either sign. What remains is

$$E_{\rm int}=V(c_1c_2)-V(c_1v)-V(c_2v).$$

The minus signs make the direct electron-hole term attractive and its exchange term repulsive. Exchange requires equal spins, because the interaction does not flip spin. The missing valence electron is spin up, hence:

- S: K↑ has electron-hole exchange, K↓ has none. The electrons have opposite spins and no mutual exchange.
- T: K↑ and K′↑ both have electron-hole exchange. The electrons also have equal spins, and their mutual exchange lowers the energy.
- The MoSe$_2$ singlet: K↑ has electron-hole exchange, K′↓ has none, as in S.

The K↑ term is common to S and T. Their direct terms agree too, because time-reversed orbitals have equal densities. The difference is one extra electron-hole repulsion against one electron-electron exchange gain.

**Q:** How do these become energies?

**A:** Exchange between different valleys transfers a large crystal momentum and is therefore short-ranged. The envelope $\Psi(\mathbf r_1,\mathbf r_2)$ varies slowly over a unit cell. Let electron 1 be the upper-band one, electron 2 the lower-band one, and measure both positions from the hole. Define

$$P_{eh}=\int d^2r_1\,|\Psi(\mathbf r_1,0)|^2,\qquad
P_{ee}=\int d^2r\,|\Psi(\mathbf r,\mathbf r)|^2 .$$

These are the envelope's probability densities for zero separation. With cell area $A$, the probability of sharing a cell, before exchange is counted, is about $AP$. Multiplying by the local exchange energy gives, to first order,

$$\boxed{E_T-E_S=g_{eh}P_{eh}-g_{ee}P_{ee}}.$$

Near the band edges, the conduction orbital is mainly metal $d_{z^2}$ ($m=0$), and the valence orbital is mainly metal $d$ with $m=\pm2$. Let $w_c,w_v$ be the metal weights. The electron-hole exchange integral contains two conduction and two valence amplitudes, so

$$g_{eh}=A\,w_cw_vK_{02}.$$

The electron-electron integral contains four conduction amplitudes. Electrons on cells separated by $\mathbf R$ acquire the phase $e^{i(\mathbf K-\mathbf K')\cdot\mathbf R}$. Since $\mathbf K-\mathbf K'$ is equivalent to $\pm\mathbf K$, pairing $\mathbf R$ with $-\mathbf R$ gives

$$g_{ee}=A\,w_c^2\Big[W_{00}+\sum_{\mathbf R\ne0}W(R)\cos(\mathbf K\cdot\mathbf R)\Big].$$

$W_{00}$ is the screened on-site repulsion. Each of the six nearest neighbours has cosine $-1/2$, so that shell reduces the exchange. I neglect chalcogen contributions to both strengths and intersite contributions to $g_{eh}$.

**Q:** Where does $K_{02}$ come from?

**A:** Expand $1/r_{12}$ in spherical harmonics. The radial integrals are the Slater integrals $F_k$, and each angular factor occurs once per electron:

$$K_{02}=\sum_k a_k^2F_k,\qquad
a_k=\sqrt{\frac{4\pi}{2k+1}}\int d\Omega\,Y_{20}Y_{k2}^*Y_{22}.$$

The $k=0$ term vanishes because the orbitals are orthogonal. With $u=\cos\theta$, inserting the harmonics gives

$$a_2=\frac{15}{32}\int_{-1}^{1}(3u^2-1)(1-u^2)^2du
=\frac{15}{32}\left(\frac{16}{35}-\frac{16}{15}\right)=-\frac27,$$

$$a_4=\frac{5\sqrt{15}}{64}\int_{-1}^{1}(21u^4-10u^2+1)(1-u^2)^2du
=\frac{5\sqrt{15}}{64}\,\frac{64}{105}=\frac{\sqrt{15}}{21}.$$

The integrals follow from $\int(1-u^2)^2du=16/15$, $\int u^2(1-u^2)^2du=16/105$ and $\int u^4(1-u^2)^2du=16/315$. Squaring,

$$K_{02}=\frac4{49}F_2+\frac{15}{441}F_4 .$$

For the rough values $F_2=5$ eV and $F_4=3$ eV, $K_{02}=0.408+0.102=0.510$ eV.

**Q:** The on-site repulsion is much larger than this. Why does electron-electron exchange not win and put T below S?

**A:** It would win if the carriers were uncorrelated. Spread each carrier evenly over three cells, with full metal weight and on-site forces alone. Before antisymmetrization, every pair then shares a cell with probability 1/3. In T, exchange cancels the direct repulsion between the electrons, because two electrons with equal spins and the same orbital never share a cell. Three times the local energy is 0.551 eV for S and $-0.939$ eV for T, so

$$3(E_T-E_S)=-1.490\ {\rm eV}=K_{02}-W_{00},\qquad W_{00}=2\ {\rm eV}.$$

These energies were computed from antisymmetrized wave functions and agree with the pair rules above.

In a bound trion the hole attracts both electrons while they repel each other, so $P_{ee}$ can be much smaller than $P_{eh}$. T lies above S when $P_{ee}/P_{eh}<g_{eh}/g_{ee}$. Symmetry does not decide this; the wave function must be calculated.

**Q:** How do you calculate it?

**A:** At zero total momentum the hole momentum is $-(\mathbf p_1+\mathbf p_2)$. Its kinetic energy $(\mathbf p_1+\mathbf p_2)^2/2m_h$ adds to each electron's own term and produces a cross term:

$$H=-\sum_{i=1}^2\frac12\left(\frac1{m_i}+\frac1{m_h}\right)\nabla_i^2-\frac{\nabla_1\!\cdot\!\nabla_2}{m_h}
+W(r_{12})-W(r_1)-W(r_2).$$

A polarizable sheet in a surrounding dielectric has $W(q)=2\pi/[q(\kappa+r_0q)]$. Its inverse Fourier transform is

$$W(r)=\int\frac{d^2q}{(2\pi)^2}e^{i\mathbf q\cdot\mathbf r}W(q)=\int_0^\infty dq\,\frac{J_0(qr)}{\kappa+r_0q}.$$

I expand $\Psi$ in Gaussians $G_B=\exp(-\tfrac12x^TBx)$, where $x=(\mathbf r_1,\mathbf r_2)$ and the off-diagonal part of the $2\times2$ matrix $B$ describes electron-electron correlation. For two such functions, let $C=B+B'$. Two Cartesian components give the overlap $S=(2\pi)^2/\det C$, and the mean of $x_ix_j$ per component is $(C^{-1})_{ij}$.

Write the kinetic energy as $-\frac12\sum\Lambda_{ij}\nabla_i\cdot\nabla_j$, with $\Lambda_{ii}=1/m_i+1/m_h$ and $\Lambda_{12}=1/m_h$. Integrate by parts and use $\nabla G_B=-BxG_B$. The two components cancel the factor $1/2$, leaving

$$\langle G_B|T|G_{B'}\rangle=S\,{\rm tr}(B\Lambda B'C^{-1}).$$

A pair separation $w^Tx$ has variance $s^2=w^TC^{-1}w$ per component. Averaging its plane wave gives $e^{-q^2s^2/2}$, hence

$$\langle W\rangle=S\int_0^\infty dq\,\frac{e^{-q^2s^2/2}}{\kappa+r_0q},\qquad
\langle\delta\rangle=\frac{S}{2\pi s^2}.$$

Diagonalizing $H$ in this non-orthogonal basis gives the energy and both contact densities.

**Q:** What comes out for WSe$_2$?

**A:** The rough parameters are masses 0.3 (upper band), 0.4 (lower band) and 0.4 (hole), $\kappa=4.5$ and $r_0=4.5$ nm. The bright exciton is bound by 0.149 eV, and a separate radial-grid calculation gives the same value. Without exchange, the trion lies 0.020 eV below the bright exciton. That is the distance between the lines, not the energy needed to break the trion up. The heavier lower-band electron binds the hole more strongly (0.161 eV instead of 0.149 eV), so separating the trion into this dark exciton and an upper-band electron costs only 0.008 eV. The contact densities are

$$P_{eh}=0.140\ {\rm nm}^{-2},\qquad P_{ee}=0.0084\ {\rm nm}^{-2}.$$

Their ratio is 0.060. The upper-band electron has only 0.072 nm$^{-2}$ at the hole. The last digit of these values depends on the basis: a larger one changes the densities by less than 1% (0.141, 0.0083 to 0.0084 and 0.073 nm$^{-2}$, ratio 0.059) and leaves the splitting below at 3.8 meV. Equal electron masses would make the two electron-hole densities equal by symmetry, so this imbalance comes from the mass difference: the heavier electron is found at the hole more often. The mass difference thus affects the size of the splitting, although it does not split S and T by itself. With both electron masses set to 0.35, the splitting calculated below would be 2.6 meV instead of 3.8 meV.

For a lattice constant of 0.33 nm, $A=0.0943$ nm$^2$. With $w_c=0.85$, $w_v=0.80$ and an intersite sum of $-0.617$ eV (converged to about 0.001 eV),

$$g_{eh}=0.0943(0.85)(0.80)(0.510)=0.0327\ {\rm eV\,nm^2},$$

$$g_{ee}=0.0943(0.85)^2(2-0.617)=0.0942\ {\rm eV\,nm^2}.$$

The critical density ratio is therefore $0.0327/0.0942=0.35$, well above 0.060. T lies higher:

$$E_T-E_S=0.00458-0.00079=0.0038\ {\rm eV}=3.8\ {\rm meV}.$$

The triplet photon consequently has the higher energy, and the singlet line lies farther below the exciton.

**Q:** That is not 6 meV. Is first-order perturbation theory to blame?

**A:** No. I replaced contact exchange by a Gaussian of range 0.15 nm and diagonalized with its full strength. The splitting became 0.0034 eV, about 11% below the first-order value. Doubling the range to 0.30 nm gives 0.0029 eV. These changes combine the finite range with the response of the wave function, and they move the result further from 0.006 eV.

The local integrals are uncertain too, and $K_{02}$ matters most: changing it by 25% changes the first-order splitting by 30%. With everything else fixed, $W_{00}=1$ eV gives 0.0044 eV and $W_{00}=3$ eV gives 0.0032 eV. Reaching 0.006 eV would need $K_{02}=0.76$ eV instead of 0.51 eV. The model thus explains the number of lines and gives an exchange splitting of a few meV, with T above S for these parameters. It does not predict the measured value to 1 meV.

**Q:** Excitons also have long-range exchange between K and K′. Why have you left it out?

**A:** To leading order it does not split S from T at rest. It moves a bright electron-hole pair from K to K′. Acting on T, with its K′↑ spectator, it produces $S'=\{K'\!\downarrow,K'\!\uparrow\}$ with the hole at K′. This is the time-reversed partner of S.

The pair's transition dipole is proportional to $(1,i)$ at K and $(1,-i)$ at K′. For pair momentum $\mathbf Q=Q(\cos\phi,\sin\phi)$, the dipole charge is proportional to $Qe^{\pm i\phi}$. Two such factors and the Coulomb factor $1/Q$ give

$$X(\mathbf Q)=\lambda Qe^{-2i\phi},\qquad
\lambda=\frac{2\pi}{\kappa}\left(\frac{v_{cv}}{E_g}\right)^2|\varphi(0)|^2,$$

up to a constant phase. This keeps only $\kappa$ in the screening; including the sheet term $r_0Q$ would weaken $X$. Here $v_{cv}$ is the interband velocity, $v_{cv}/E_g$ the dipole length, and $|\varphi(0)|^2$ the exciton contact density.

Between two rotationally symmetric envelopes, the integral of $e^{-2i\phi}$ over angle is zero. The lattice has only threefold symmetry, but that suffices: T and S′ leave the same electron and emit opposite circular polarizations. Their angular momenta differ by 2, which is not a multiple of 3.

Coupling to excited envelopes still shifts both levels. T reaches S′ states of one rotation sense, and S′ reaches T states of the other. For the isotropic bands used here, reflection maps one set onto the other, so the shifts are equal if short-range exchange is omitted from the intermediate energies. The same-valley part, $\lambda Q$, is common to both.

**Q:** And when the trion moves?

**A:** Then $\mathbf Q$ acquires a preferred direction and the angular average no longer vanishes. I estimated this with a rigid exciton and an electron held together by a Gaussian well, 0.06 eV deep and 1.5 nm in range. This well binds the electron by only 0.006 eV, less than the 0.020 eV of the three-body model. For $v_{cv}=0.4$ eV nm, $E_g=1.9$ eV and $|\varphi(0)|^2=0.165$ nm$^{-2}$, $\lambda=0.0147$ eV nm.

Without short-range exchange, T and S′ are degenerate at rest in this model. At a thermal momentum of 0.158 nm$^{-1}$, they split by 0.0016 eV on a momentum grid of spacing 0.2 nm$^{-1}$. This value is not converged: a spacing of 0.13 nm$^{-1}$ gives 0.00095 eV, and spacings of 0.1 nm$^{-1}$ and finer settle at 0.0007 eV. The rigid exciton also overstates the coupling, because the bright electron and hole meet less often in the trion than in the free exciton. Averaging $X$ over the three-body wave function gives only about 0.0003 eV. I keep 0.0016 eV as a generous estimate. Treating it as a two-level coupling added to the short-range splitting gives

$$\sqrt{0.0038^2+0.0016^2}=0.0041\ {\rm eV}.$$

Even with this generous estimate, the correction at 10 K is only about 0.0003 eV, too small to account for the missing 2 meV.

**Q:** How closely does this resemble my device?

**A:** The masses and dielectric constants are rough values for a monolayer encapsulated in hexagonal boron nitride. Measured WSe$_2$ trions lie roughly 0.03 eV below the exciton, so the model's 0.020 eV is low. Including short-range exchange in both the exciton and the trion, with the strength $g_{eh}$ also assumed for the K↑ electron, changes it only to about 0.023 eV for S and 0.019 to 0.020 eV for T. The same-valley term $\lambda Q$, left out of these numbers, would lower both by a further 0.001 to 0.002 eV. In this model, weaker screening makes the trion more compact and increases the splitting: lowering $\kappa$ to 2.5 as a test, with the exchange strengths unchanged, gives 0.029 eV before exchange and a splitting of 4.6 meV. The conduction-band splitting used here is also a rough value. Its size cancels from the line separation, while its sign and its ratio to $E_F$ and $k_BT$ select the lines. A gated device also has a Fermi sea that screens and dresses the trion. This is omitted here, so the comparison belongs to the low-density limit of your gate sweep.

**Q:** What would positive doping do?

**A:** Within the same rules, it gives one line in either material. The valence-band spin splitting is much larger than that of the conduction band, so both holes come from the top valence states, one at K and one at K′. For an electron at K↑, the hole at K recombines and the hole at K′ is the spectator. A second hole at K would need an antisymmetric envelope, and a variational search like the one above finds no bound state of that kind for the masses used here. There is no second lower-energy choice corresponding to K↓ and K′↑ in negatively doped WSe$_2$.

The numerical output below lists the main parameters and energies.

## Numbers as computed

```
Masses upper, lower, hole (W): 0.3, 0.4, 0.4 m0
Mass of each carrier (Mo): 0.6 m0
kappa = 4.5; r0 = 4.5 nm; lattice = 0.33 nm
F2, F4, W00 = 5.0, 3.0, 2.0 eV
Metal weights w_c, w_v = 0.85, 0.8
Temperature = 10.0 K; density = 5.0e+11 cm^-2
Band splittings W, Mo = 0.03, 0.02 eV
Active bright trions: W = 2, Mo = 1
Local energy x 3 cells, {K up, K down} = 0.5510 eV
Local energy x 3 cells, {K up, K' up} = -0.9388 eV
Local energy x 3 cells, {K up, K' down} = 0.5510 eV
Local energy x 3 cells, {K down, K' up} = 0.5510 eV
Local energy x 3 cells, {K down, K' down} = -1.9592 eV
Local energy x 3 cells, {K' up, K' down} = 0.5510 eV
Local T-S' coupling, chiral orbitals = 4.4e-17 eV
Same coupling, real-orbital control = 0.1701 eV
Bright exciton binding (W) = 0.1493 eV
Same on radial grid = 0.1493 eV
Dark exciton Coulomb binding (W) = 0.1614 eV
Exciton contact density = 0.1647 nm^-2
Trion total Coulomb energy (W) = -0.1695 eV
Trion below bright exciton, no exchange = 0.0202 eV
Trion below lowest threshold = 0.0080 eV
Mo singlet trion binding = 0.0160 eV
Mo L=1 same-state level above exciton = 0.0008 eV
Contact density upper electron-hole = 0.07241 nm^-2
P_eh, lower electron-hole = 0.13998 nm^-2
P_ee, electron-electron = 0.00841 nm^-2
P_ee/P_eh = 0.0601
Cell area = 0.09431 nm^2
Local exchange K02 = 0.5102 eV
Intersite part of electron exchange = -0.6169 eV
g_eh, g_ee = 0.03272, 0.09424 eV nm^2
Electron-hole exchange raises T by 0.00458 eV
Electron-electron exchange lowers T by 0.00079 eV
E_T-E_S, first order = 0.00379 eV = 3.79 meV
Finite exchange range = 0.15 nm
E_T-E_S, finite range, all orders = 0.00336 eV
Splitting for W00 = 1 eV: 0.00436 eV
Splitting for W00 = 3 eV: 0.00321 eV
K02 needed for 0.006 eV splitting = 0.7566 eV
Upper-band electron fraction, W = 5.12e-15
Upper-band electron fraction, Mo = 3.28e-10
Fermi energy (W) = 0.00299 eV; kT = 0.00086 eV
Interband velocity = 0.4 eV nm; gap = 1.9 eV
Long-range exchange slope = 0.01468 eV nm
Thermal trion momentum = 0.1577 nm^-1
Long-range splitting at rest = 0.0e+00 eV
Long-range splitting at thermal momentum = 0.00160 eV
```
